Linear-parabolic internal oxidation with a surface-transfer resistance and its crossover depths

Q: Internal oxidation is a diffusion problem, and diffusion gives a depth proportional to √t. Why should I expect anything else?

A: Because a √t law has an infinite initial speed, and the gas cannot deliver oxygen infinitely fast. Let me fix the arrangement first. A flat alloy A–B fills x > 0. The solute B has a small mole fraction N_B and forms a very stable oxide BO_n, which stays where it forms. The metal A does not oxidise. Dissolved oxygen has mole fraction N(x,t) and constant diffusivity D. It reaches a sharp front at x = X(t), where B consumes it, so N(X) = 0. Behind the front all B is oxidised. Ahead of it I take N_B as undisturbed for now.

I divide every flux by the molar density of the metal, taken as constant, so a flux has the unit of a velocity. In time dt the front advances by dX and needs nN_B dX of oxygen. The flux arriving there supplies it:

nN_B dX/dt = −D ∂N/∂x at x = X.

The minus sign makes the right side positive, since N falls inward.

Q: And the surface? You could write any law you like there.

A: The law depends on the reaction. Take a CO2/CO gas, with CO2 ⇌ CO + dissolved O. If each direction is an elementary step on a surface with fixed site coverage, the net rate is

J = k₁p(CO2) − k₂p(CO)N_s,

where N_s = N(0,t). The rate vanishes at N_s = N_eq = k₁p(CO2)/[k₂p(CO)]. Eliminating k₁p(CO2) gives

J = k(N_eq − N_s), k = k₂p(CO).

This is first order in the departure from equilibrium, even when that departure is large. It also shows that k depends on the gas, not on the metal and temperature alone. I hold the temperature and the gas composition at the surface fixed.

Q: You now have a diffusion equation with a moving boundary. How do you get a simple law from that?

A: By using the fact that little oxygen is needed to fill the profile compared with what the solute consumes. The ratio is

e = N_eq/(nN_B),

and I assume e ≪ 1. The profile then adjusts while the front hardly moves, so ∂N/∂t is negligible and ∂²N/∂x² = 0. The profile is a straight line from N_s to zero:

N = N_s(1 − x/X), J = DN_s/X.

The same flux crosses the surface:

k(N_eq − N_s) = DN_s/X.

Collect N_s on one side, kN_eq = N_s(k + D/X), then multiply by X/k and define L = D/k:

N_s/N_eq = X/(X + L).

Putting this into J = DN_s/X gives

J = DN_eq/(X + L) = N_eq/(1/k + X/D).

The second form follows on dividing numerator and denominator by D and using L/D = 1/k. The drive N_eq acts across two resistances in series: 1/k at the surface and X/D in the oxidised zone.

Q: Then integrate it, please, with the factors in view.

A: Insert J into the front balance and divide by nN_B:

dX/dt = eD/(X + L).

Since D = kL, this is

dX/dt = v₀/(1 + X/L), v₀ = ke.

So v₀ is the initial front speed. Separate the variables and integrate from X = 0 at t = 0:

∫₀ˣ (1 + X′/L) dX′ = v₀t, upper limit X,

X + X²/(2L) = v₀t.

Multiplying by 2L gives the linear-parabolic law,

X² + 2LX = 2Lv₀t.

Adding L² to both sides completes the square, (X + L)² = L² + 2Lv₀t. Depth is positive, so the positive root applies:

X = −L + √(L² + 2Lv₀t).

Q: Where is the crossover? I would say X = L, since the resistances are equal there.

A: That is the crossover of the instantaneous rate. At X = L, 1/k = X/D, the surface oxygen is N_eq/2 and the speed is v₀/2. But the integrated law has another natural mark. Its two terms, X² and 2LX, are equal at X = 2L.

The limiting laws give the same mark. For X ≪ L drop X², which leaves X ≈ v₀t. For X ≫ L drop 2LX, which leaves X ≈ √(2Lv₀t). Setting them equal and squaring gives v₀²t² = 2Lv₀t, hence

t = 2L/v₀, common depth 2L.

The factor two arises because the depth remembers the whole history: the diffusion resistance averaged over depths from 0 to X is X/(2D), half its current value.

Q: So the front is at 2L when those two lines cross on my plot?

A: No. Put t = 2L/v₀ into the full law:

X = −L + √(L² + 4L²) = (√5 − 1)L ≈ 1.24L.

The front reaches 2L later, at t = (4L² + 4L²)/(2Lv₀) = 4L/v₀. It reaches L at t = 3L/(2v₀).

The local slope on logarithmic axes shows how gradual the change is. Differentiating the law gives dX/dt = Lv₀/(X + L), and the law itself gives t = X(X + 2L)/(2Lv₀). Therefore

d ln X/d ln t = (t/X)dX/dt = (X + 2L)/[2(X + L)].

This falls from 1 to 1/2. It is 3/4 at X = L and 2/3 at X = 2L. A depth called "the crossover" should therefore come with its definition.

Q: Suppose I have measured depths and know neither D nor k. Can I find L?

A: Divide the integrated law by 2Lv₀X:

t/X = 1/v₀ + X/(2Lv₀).

A plot of t/X against X is straight, and its intercept divided by its slope is 2L. This needs depths on both sides of the crossover, or one of the two constants will be poorly determined. At late times the root also gives X ≈ √(2Lv₀t) − L, because L² becomes negligible under the root. The surface resistance leaves a lag that tends to L, although the relative error of the pure parabola tends to zero.

Q: I am still uneasy about discarding ∂N/∂t. The zone keeps thickening and must be filled with oxygen.

A: That can be bounded without assuming the profile. Use a = X/L, y = x/L, c = N/N_eq and T = v₀t/L. The diffusion equation becomes (v₀L/D)∂c/∂T = ∂²c/∂y². Since v₀ = ke and kL = D, the prefactor is e:

e ∂c/∂T = ∂²c/∂y².

The boundary conditions become

∂c/∂y = c − 1 at y = 0; c = 0 and da/dT = −∂c/∂y at y = a.

Multiply the equation by 1 + y and integrate from 0 to a. On the left, the time derivative can be taken outside the integral, because the term from the moving limit contains c(a) = 0. On the right, integrate by parts:

e d/dT ∫₀ᵃ(1 + y)c dy = [(1 + y)∂c/∂y − c]₀ᵃ.

The upper limit gives −(1 + a)da/dT. The lower limit gives [c(0) − 1] − c(0) = −1, which is subtracted. The right side is thus 1 − (1 + a)da/dT. Integrating from T = 0, where a = 0,

T = a + a²/2 + e∫₀ᵃ(1 + y)c dy.

Q: That still contains the unknown c.

A: It lies between 0 and 1. Diffusion creates no new maximum or minimum inside the zone. A surface maximum with c > 1 would have ∂c/∂y = c − 1 > 0, so c would rise inward, a contradiction. A surface minimum with c < 0 would have ∂c/∂y < 0, so c would fall inward, again a contradiction. The integral therefore lies between 0 and a + a²/2, and

T/(1 + e) ≤ a + a²/2 ≤ T.

The simple law needs a relative time correction no larger than e at a given depth. For a leading estimate, insert the straight profile c = (a − y)/(1 + a). The integral needed is

∫₀ᵃ(1 + y)(a − y)dy = a² + (a − 1)a²/2 − a³/3 = a²(3 + a)/6,

so the correction to T is

ΔT = e a²(3 + a)/[6(1 + a)].

Relative to a²/2 at large a, this tends to e/3.

Q: Has the front condition been tried in a calculation that does not assume a front?

A: Yes. In a simulation on a fixed grid, each cell holds traps that must be filled before oxygen remains dissolved there. The front then emerges from conservation. With the deliberately large e = 0.10, X = L was reached at T = 1.5325. The simple law gives 1.5000 and the corrected law 1.5333. At X = 2L the values were 4.1090, 4.0000 and 4.1111. The finite cell width makes the simulated times slightly low; the converged values are about 1.5328 and 4.1095. The simulated exponents were 0.745 and 0.664, against 3/4 and 2/3.

The straight-line plot gave an intercept-to-slope ratio of 1.93L instead of 2L. Storage accounts for the shift. It adds e a(3 + a)/[6(1 + a)] to T/a, and this is 0.019 at a = 0.5 and 0.056 at a = 2. A line through those two points raises the slope from 0.500 to 0.524 and the intercept from 1.000 to 1.007, for a ratio of 1.92.

Q: Give me numbers with units.

A: Take D = 1.0×10⁻⁵ cm²/s, k = 2.0×10⁻³ cm/s, N_eq = 3.0×10⁻⁵, N_B = 0.005 and n = 1.5. Then

e = 3.0×10⁻⁵/(1.5 × 0.005) = 0.0040,

L = 1.0×10⁻⁵/(2.0×10⁻³) = 5.0×10⁻³ cm = 50 µm,

v₀ = 2.0×10⁻³ × 0.0040 = 8.0×10⁻⁶ cm/s = 0.080 µm/s.

The parabolic constant is 2Lv₀ = 2 × 50 × 0.080 = 8.0 µm²/s. After 3600 s,

X = −50 + √(2500 + 8.0 × 3600) ≈ 127 µm.

The linear law alone would give 288 µm and the parabolic law 170 µm. The front passes L = 50 µm at about 940 s and 2L = 100 µm at 2500 s. The limiting laws cross at 1250 s, when the front is at 62 µm.

Q: At one hour I am beyond both crossovers. May I take X²/t as the parabolic constant?

A: Not here. It gives 4.5 µm²/s, or 56 % of the true 8.0. The law shows why:

X²/(2Lv₀t) = X²/(X² + 2LX) = X/(X + 2L) = 127/227 = 0.56.

To come within 10 % of the constant from one depth, you need X/(X + 2L) ≥ 0.9, or X ≥ 18L. That is 900 µm in this example. Even after ten hours the depth is 489 µm, against 537 µm for the pure parabola. The lag of 48 µm is already close to its limit L.

Q: You froze the solute. Surely B diffuses towards the front, where it is being removed?

A: It does, and the front slows because extra B reaches it. Let B have diffusivity D_B, and let W be the depth of original alloy whose B could be oxidised by all the oxygen delivered. Then dW/dt = v₀/(1 + X/L), and W equals X plus the missing solute ahead of the front.

Ahead of a front moving at speed v, put z = x − X. The steady profile B(z) obeys D_B B″ + vB′ = 0, with B = 0 at the front and B = N_B far away:

B = N_B[1 − exp(−vz/D_B)].

The missing amount, divided by N_B, is ∫₀^∞ exp(−vz/D_B)dz = D_B/v. To leading order 1/v = (1 + X/L)/v₀, so

W = X + D_B/v₀ + bX, b = D_B/(v₀L).

Now use dt = (1 + X/L)dW/v₀. Building the initial amount D_B/v₀ near X = 0 takes a time D_B/v₀². After that dW = (1 + b)dX, giving

t ≈ D_B/v₀² + (1 + b)[X/v₀ + X²/(2Lv₀)].

This requires b ≪ 1 and times well beyond the start-up. With D_B = 8×10⁻¹⁰ cm²/s, b = 0.020 and the delay is 12.5 s. The one-hour depth falls by 1.5 %, to 125.0 µm. A separate simulation with mobile solute agreed to within its cell width of 0.1 µm.

Q: What happens during the delay? Is there an oxide at the surface?

A: Yes, in this model. At first, B reaches the surface as fast as oxygen arrives, and the oxide forms there. The surface reaction removes B at the rate v₀N_B. For a half-space, removal of a unit amount at time t′ lowers the surface value at time t by 1/√[πD_B(t − t′)]. Summing over earlier times,

drop = v₀N_B∫₀ᵗdt′/√[πD_B(t − t′)] = 2v₀N_B√[t/(πD_B)].

The surface solute is exhausted when this drop equals N_B, at

t = πD_B/(4v₀²) = 9.8 s.

Internal oxidation begins then. With rough molar volumes of 13 cm³/mol for AlO1.5 and 7 cm³/mol for copper, the early oxide is equivalent to a layer of about 7 nm. The law assumes that it does not block oxygen. If it forms a continuous barrier, the alloy may oxidise selectively at the surface, and neither k nor the depth law above applies.

Q: Those symbols now have a material attached. How close is the example to a real one?

A: It is set in the regime of dilute copper–aluminium near 1170 K, a route to copper strengthened by fine oxide particles. The values of D, N_eq, N_B and D_B are rough typical ones. The value of k is an illustrative choice, because it varies strongly with gas and surface condition; L = 50 µm is therefore not a property of the alloy. On a clean surface k may be much larger, which would make L small and the growth almost parabolic from the start. The gas must also be too weak to oxidise copper. Near that limit some of the alumina may turn into CuAlO2, which binds more oxygen per aluminium atom; the example neglects this, though it could lower the one-hour depth by several per cent. For the N_eq used here, CO2 at 1 atm would contain CO at a pressure of only the order of 10⁻⁴ atm. The CO released by the reaction can then build up at the surface and slow the uptake: a stagnant gas layer 1 cm thick would reduce the one-hour depth to roughly 80–100 µm. The example assumes that this build-up is absent, which is demanding: laminar flow over a 1 cm plate still gives only about 110–115 µm at 1 m/s and about 120 µm at 10 m/s. In an ordinary furnace, gas transport would add a third resistance that the law omits. Particle obstruction is small: the oxide volume fraction is 0.005 × 13/7 = 0.0093, and Maxwell's formula for dilute impermeable spheres lowers D by 1.4 % and the one-hour depth by 0.5 %. Oxygen storage lowers it by less than 0.1 %. Temperature matters more. If both oxygen conductances, kN_eq and DN_eq, are assigned an activation energy of 200 kJ/mol purely for illustration, a furnace 10 K hotter raises the one-hour depth by about 12 %, provided the gas still does not oxidise copper. The N_eq used here lies close to that limit, so at a fixed CO2/CO ratio even 10 K may cross it. The two energies need not be equal, and at a fixed CO2/CO ratio that of DN_eq includes the large heat of the gas reaction, so the real change may be greater. Alloy powder breaks the planar assumption more strongly.

Q: How strongly? Powder grains are not plates.

A: For a sphere of radius R with its front at radius r, the same total oxygen flow Q crosses the surface and each inner shell. Across the surface the drop in N is Q/(4πR²k). In the shell, integrating Q/(4πr′²D) from r to R gives Q(1/r − 1/R)/(4πD). The drops add to N_eq, so

Q = 4πDN_eq/(L/R² + 1/r − 1/R).

The front balance is Q = −4πr²nN_B dr/dt. Using eD = v₀L, the time to oxidise the whole sphere is

t = [1/(v₀L)]∫₀ᴿ r²(L/R² + 1/r − 1/R)dr = [1/(v₀L)](LR/3 + R²/2 − R²/3)

= (1/3)[R/v₀ + R²/(2Lv₀)].

This is one third of the planar time for depth R, in the same quasi-steady model with immobile solute. A single grain of radius 50 µm in fresh gas would take about 310 s, against 940 s for a plate oxidised to that depth. In a packed bed the CO released must also escape between the grains. With so little CO allowed in the gas, that can take far longer and set the pace.

Q: And if the gas is O2, so that molecules must split before oxygen enters?

A: If that step controls transfer, its reverse needs two oxygen atoms, and J is proportional to N_eq² − N_s². To compare fairly, I keep D, N_eq and the slope k near equilibrium fixed. With s = N_s/N_eq,

J = kN_eq(1 − s²)/2.

Near s = 1 this becomes kN_eq(1 − s), as required. Equating it to the diffusion flux kN_eq s/a gives as² + 2s − a = 0, whose positive root is s = [√(1 + a²) − 1]/a. The front speed is da/dT = s/a, so

dT/da = a²/[√(1 + a²) − 1] = 1 + √(1 + a²),

T = a + [a√(1 + a²) + asinh a]/2.

The initial speed is half the first-order value, while the leading parabolic term is unchanged. At one hour the depth is 112 µm instead of 127 µm, 12 % less. This compares the two rate laws only; it is not a forecast for copper in O2. At 1170 K, O2 too dilute to oxidise copper has a pressure below about 4×10⁻⁸ atm, and diffusion through a centimetre of argon would then supply less than a thousandth of the oxygen needed. The second-order law also runs from linear to parabolic, but the exact quadratic form rests on first-order transfer. A plot of t/X against X that looks straight does not prove it: for the second-order law, a line fitted from X = 0.5L to 5L misses the curve by only 4–7 % at worst, depending on how the points are spaced, yet gives about twice the true L. With immobile solute, depths well below L help to tell the two apart, because there the second-order curve starts flat while the first-order line already rises. With mobile solute, the start-up delay adds a term to t/X that grows as 1/X, so both curves fall at the smallest depths. In the example the first-order curve rises only beyond about 10 µm and the second-order curve only beyond about 30 µm, so the delay must be allowed for before small depths are used in this way. The numerical output below lists the main depths and corrections.

Computed values

```
TRANSIENT SIMULATION, e = 0.10 (reduced units)
X/L=0.5: T sim 0.6343, law 0.6250, corrected 0.6347
   N_s/N_eq: sim 0.328, law 0.333
X/L=1.0: T sim 1.5325, law 1.5000, corrected 1.5333
   N_s/N_eq: sim 0.496, law 0.500
X/L=2.0: T sim 4.1090, law 4.0000, corrected 4.1111
   N_s/N_eq: sim 0.663, law 0.667
exponent at X/L=1: sim 0.745, law 0.750
exponent at X/L=2: sim 0.664, law 0.667
t/X plot, intercept/slope: 1.927 L (law 2 L)
EXAMPLE INPUTS
D = 1.0e-05 cm2/s, k = 2.0e-03 cm/s
N_eq = 3.0e-05, N_B = 5.0e-03, n = 1.5
solute diffusivity D_B = 8.0e-10 cm2/s
molar volumes: metal 7, oxide 13 cm3/mol
temperature 1170 K, activation energy 200 kJ/mol
EXAMPLE RESULTS
e = 0.0040
initial front speed v0 = 0.0800 um/s
parabolic constant 2 L v0 = 8.000 um2/s
equal-resistance depth L = 50.0 um = 5.0e-03 cm
asymptote-crossing depth 2L = 100.0 um = 1.0e-02 cm
time to reach L: 937.5 s; to reach 2L: 2500.0 s
asymptotes cross at 1250.0 s; true depth then 61.80 um
t=    60 s: X 4.59, linear 4.80, parabolic 21.91 um
t=   600 s: X 35.44, linear 48.00, parabolic 69.28 um
t=  3600 s: X 126.92, linear 288.00, parabolic 169.71 um
t= 36000 s: X 488.98, linear 2880.00, parabolic 536.66 um
at 3600 s: N_s/N_eq = 0.717, front speed = 0.0226 um/s
at 3600 s: X^2/t = 4.474 um2/s, 0.559 of true constant
NEGLECTED EFFECTS, depth at 3600 s (law 126.92 um)
oxygen storage: 126.82 um (-0.07 %)
mobile solute, estimate: 125.04 um (-1.48 %)
mobile solute, simulation: 125.05 um (-1.47 %)
particle obstruction: 126.28 um (-0.50 %)
second-order surface: 111.99 um (-11.76 %)
10 K hotter: 141.79 um (+11.71 %)
b = 0.0200, start-up delay D_B/v0^2 = 12.50 s
surface solute exhausted: formula 9.82 s, sim 10.07 s
nominal early surface oxide: 7.29 nm
oxide volume fraction 0.0093, D factor 0.9861
rate factor for 10 K: 1.190
```
